# Berglund Integration and C–ψs Trap Density with Error Propagation: a program that tests the result

```python
"""Berglund integration and the C-psi_s trap density of an n-type MOS capacitor.

Result under test, with psi the surface potential (positive in accumulation):
  dpsi/dV = 1 - C/Cox,   D = (C_S - C_D(psi))/q,   1/C_S = 1/C - 1/Cox.
The deep-depletion line 1/C_D^2 reaches zero at psi = -kT/q; this fixes the
integration constant A. For a relative error e of Cox and an error a of A,
  dD at fixed energy = -[(C_S^2/Cox + C_S' L) e + C_S' a]/q,
with C_S' = dC_S/dpsi and L the oxide voltage measured from the value it has
when semiconductor charge is zero and traps hold their deep-depletion charge.
Units: V, s, cm, F/cm2, C/cm2; D in 1/(cm2 eV); depth = Ec - E in eV.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import cumulative_trapezoid, quad, solve_ivp
from scipy.interpolate import CubicSpline
from scipy.optimize import brentq
from scipy.special import airy, ai_zeros, expit

q = const.e
temperature = 300.0
vt = const.k * temperature / q
eps0 = const.epsilon_0 / 100
eps_s, eps_ox = 9.7 * eps0, 3.9 * eps0
t_ox = 50e-7
cox = eps_ox / t_ox
doping, n_c = 1e16, 1.7e19
sigma_capture, v_thermal = 1e-15, 2e7
capture = sigma_capture * v_thermal
tail_density, tail_energy, floor_density = 1e13, 0.10, 1e11
rate, dv, frequency = 0.1, 0.01, 1e6


def trap_density(depth):
    return floor_density + tail_density * np.exp(-depth / tail_energy)


def semiconductor_charge(psi, n=doping):
    u = psi / vt
    return -np.sign(psi) * np.sqrt(
        2 * eps_s * q * n * vt * np.maximum(np.expm1(u) - u, 0))


def depletion_capacitance(psi, n=doping):
    u = np.asarray(psi, dtype=float) / vt
    flat = np.sqrt(eps_s * q * n / vt)
    small = np.abs(u) < 1e-4
    safe = np.where(small, 1.0, u)
    full = np.abs(np.expm1(safe)) / np.sqrt(2 * (np.expm1(safe) - safe))
    return flat * np.where(small, 1 + u / 3, full)


# Direct integration of the scaled Poisson equation u'' = exp(u) - 1.
sol = solve_ivp(lambda s, y: [y[1], np.expm1(y[0])], (0, 23),
                [-1e-6, -1e-6], rtol=1e-10, atol=1e-14, max_step=0.02)
field_of_u = CubicSpline(sol.y[0][::-1], sol.y[1][::-1])
u_test = np.array([-1.0, -4.0, -15.0, -20.0])
c_poisson = (field_of_u(u_test + 0.01) - field_of_u(u_test - 0.01)) / 0.02
c_formula = depletion_capacitance(u_test * vt) / depletion_capacitance(0.0)
assert np.allclose(c_poisson, c_formula, rtol=3e-4)
y3, y4 = c_poisson[2:]**-2
intercept_u = u_test[3] - y4 * (u_test[3] - u_test[2]) / (y4 - y3)
assert abs(intercept_u + 1) < 0.01

# Sweep with capture and emission at each trap level (implicit time steps).
level_width = 0.0025
levels = (np.arange(600) + 0.5) * level_width
weight = trap_density(levels) * level_width
emission = capture * n_c * np.exp(-levels / vt)


def advance(v, lower, upper, old, dt):
    def occupation(psi):
        cn = capture * doping * np.exp(psi / vt)
        return (old + dt * cn) / (1 + dt * (cn + emission))

    def mismatch(psi):
        charge = semiconductor_charge(psi) - q * (weight @ occupation(psi))
        return psi - charge / cox - v
    psi = brentq(mismatch, lower, upper, xtol=1e-13)
    return psi, occupation(psi)


v_all = 8.0 - dv * np.arange(1401)
psi_all, trapped_all, c_hf_all = (np.zeros(len(v_all)) for _ in range(3))
omega = 2 * np.pi * frequency
psi_now, occ = advance(v_all[0], -1.0, 0.6, np.zeros(len(levels)), 1e30)
for i, v_now in enumerate(v_all):
    if i:
        psi_now, occ = advance(v_now, psi_now - 0.05, psi_now + 0.05,
                               occ, dv / rate)
    psi_all[i], trapped_all[i] = psi_now, weight @ occ
    cn_now = capture * doping * np.exp(psi_now / vt)
    c_trap = q * np.sum(weight * cn_now * (1 - occ) / vt
                        / (cn_now + emission + 1j * omega))
    c_hf_all[i] = np.real(
        1 / (1 / cox + 1 / (depletion_capacitance(psi_now) + c_trap)))

gate_charge = -(semiconductor_charge(psi_all) - q * trapped_all)
node = np.arange(5, 1400, 5)
v = v_all[node]
c_qs = (gate_charge[node + 1] - gate_charge[node - 1]) / (
    v_all[node + 1] - v_all[node - 1])
c_hf = c_hf_all[node]
psi_true = psi_all[node]
window = (v > -5.96) & (v < -3.0)
keep = v < 1.8
grid = np.array([0.2, 0.3, 0.4, 0.5, 0.6])


def reconstruct(cqs, chf, c_oxide, shift=0.0, held=None, n_scale=1.0):
    phi = cumulative_trapezoid(1 - cqs / c_oxide, v, initial=0)
    inverse = 1 / chf - 1 / c_oxide
    slope, phi0 = np.polyfit(inverse[window]**2, phi[window], 1)
    n = -2 * slope / (q * eps_s) * n_scale
    constant = (-vt - phi0 if held is None else held) + shift
    psi = phi + constant
    c_s = 1 / (1 / cqs[keep] - 1 / c_oxide)
    density = (c_s - depletion_capacitance(psi[keep], n)) / q
    depth = vt * np.log(n_c / n) - psi[keep]
    return dict(psi=psi, n=n, A=constant, c_s=c_s, depth=depth,
                D=CubicSpline(depth, density)(grid), slope=slope,
                inverse=inverse)


base = reconstruct(c_qs, c_hf, cox)
psi_error = np.max(np.abs(base["psi"] - psi_true)[keep])
assert psi_error < 1e-3
assert abs(base["n"] / doping - 1) < 3e-3


def thermal_average(depth):
    def integrand(e):
        f = expit((e - depth) / vt)
        return trap_density(e) * f * (1 - f) / vt
    return quad(integrand, 0, 1.5, points=[depth], limit=200)[0]


D_true = np.array([thermal_average(d) for d in grid])
assert np.allclose(base["D"], D_true, rtol=0.03)
x = np.pi * vt / tail_energy
smear = x / np.sin(x)
D_closed = floor_density + tail_density * np.exp(-grid / tail_energy) * smear
assert np.allclose(D_closed, D_true, rtol=0.02)

# Sensitivities from the reconstructed data alone.
v_ox_data = v - base["psi"]
v_ox_zero = np.polyfit(base["inverse"][window], v_ox_data[window], 1)[1]
lever = v_ox_data - v_ox_zero
cs_spline = CubicSpline(base["depth"], base["c_s"])
cs_grid, cs_prime = cs_spline(grid), -cs_spline(grid, 1)
lever_grid = CubicSpline(base["depth"], lever[keep])(grid)
term_series, term_shift = cs_grid**2 / cox, cs_prime * lever_grid
sens_cox = -(term_series + term_shift) / q
sens_A = -cs_prime / q

h = 1e-3
plus = reconstruct(c_qs, c_hf, cox * (1 + h))
minus = reconstruct(c_qs, c_hf, cox * (1 - h))
assert np.max(np.abs((plus["psi"] - minus["psi"]) / (2 * h) - lever)[keep]) < 0.03
direct = (plus["D"] - minus["D"]) / (2 * h)
assert np.all(np.abs(direct - sens_cox)
              < 0.05 * (np.abs(term_series) + np.abs(term_shift)) / q)
direct_A = (reconstruct(c_qs, c_hf, cox, 5e-4)["D"]
            - reconstruct(c_qs, c_hf, cox, -5e-4)["D"]) / 1e-3
assert np.allclose(direct_A, sens_A, rtol=0.05)

one_percent = reconstruct(c_qs, c_hf, 1.01 * cox)
n_change = one_percent["n"] / base["n"] - 1
assert abs(n_change) < 1e-3
held = reconstruct(c_qs, c_hf, 1.01 * cox, held=base["A"])


def at_flat_band(values):
    return np.interp(0.0, psi_true[::-1], values[::-1])


shift_refit = at_flat_band(one_percent["psi"] - base["psi"])
shift_held = at_flat_band(held["psi"] - base["psi"])
v_flat = at_flat_band(v)
v_ox_start = v[0] - psi_true[0]
assert abs(shift_held - 0.01 * (v_flat - v_ox_start)) < 2e-3
assert abs(shift_refit) < 0.2 * abs(shift_held)
released = at_flat_band(trapped_all[node]) - np.mean(trapped_all[node][window])
lever_flat = at_flat_band(lever)
assert abs(lever_flat - q * released / cox) < 0.03

# Combined standard errors, compared with repeated random reconstructions.
sd_cox, sd_A = 0.005, 0.005
sd_linear = np.hypot(sens_cox * sd_cox, sens_A * sd_A)
rng = np.random.default_rng(7)
draws = np.array([
    reconstruct(c_qs, c_hf, cox * (1 + sd_cox * rng.standard_normal()),
                sd_A * rng.standard_normal())["D"] for _ in range(1500)])
sd_random = draws.std(axis=0)
assert np.allclose(sd_random, sd_linear, rtol=0.10)

# Random noise of the high-frequency capacitance and the fitted constant.
noise = 1e-3
y_w = base["inverse"][window]**2
fit_weight = 1 / len(y_w) - y_w.mean() * (y_w - y_w.mean()) / np.sum(
    (y_w - y_w.mean())**2)
sd_A_formula = noise * np.sqrt(np.sum(
    (fit_weight * 2 * base["inverse"][window] / c_hf[window]
     * base["slope"])**2))
noisy = [reconstruct(c_qs, c_hf * (1 + noise * rng.standard_normal(len(v))),
                     cox) for _ in range(800)]
sd_A_random = np.std([r["A"] for r in noisy])
sd_n_random = np.std([r["n"] for r in noisy]) / base["n"]
assert abs(sd_A_random / sd_A_formula - 1) < 0.12

# Wrong anchor at psi = 0, and the high-low method on the same curves.
D_wrong = reconstruct(c_qs, c_hf, cox, shift=vt)["D"]
assert D_wrong[0] < 0.8 * D_true[0]
cs_hf = 1 / (1 / c_hf[keep] - 1 / cox)
D_high_low = CubicSpline(base["depth"], (base["c_s"] - cs_hf) / q)(grid)
assert abs(D_high_low[0]) < 0.1 * D_true[0]
assert D_high_low[3] > 0.95 * D_true[3]

# Depth emptied by emission during the sweep.
elapsed = (v_flat - v_all[-1]) / rate
empty_depth = vt * np.log(capture * n_c * elapsed / np.log(2))
deep = levels > 0.5
half_depth = np.interp(0.5, occ[deep], levels[deep])
assert abs(half_depth - empty_depth) < 0.02
hot = 450.0
empty_hot = const.k * hot / q * np.log(
    capture * n_c * (hot / temperature)**2 * elapsed / np.log(2))

# Incomplete ionisation on two equally common donor sites, no traps present.
site_energy = np.array([0.06, 0.12])
site_factor = 2 * np.exp(site_energy / vt) / n_c
n_bulk = brentq(lambda n: np.sum(doping / 2 / (1 + site_factor * n)) - n,
                1e14, doping)
a_site = site_factor * n_bulk


def partial_capacitance(psi):
    e = np.exp(psi / vt)
    rho = np.sum(doping / 2 / (1 + a_site * e)) - n_bulk * e
    integral = (np.sum(doping / 2 * (-psi - vt * np.log(
        (1 + a_site) / (1 + a_site * e)))) - n_bulk * vt * (1 - e))
    return eps_s * q * abs(rho) / np.sqrt(2 * eps_s * q * integral)


anchor = -vt * (n_bulk / doping + np.mean(np.log(1 + a_site)))
ya, yb = partial_capacitance(-2.0)**-2, partial_capacitance(-3.0)**-2
assert abs(-2.0 + ya / (yb - ya) - anchor) < 1e-4
false_D = []
for d in grid[:2]:
    psi_label = vt * np.log(n_c / doping) - d
    false_D.append((partial_capacitance(psi_label + vt + anchor)
                    - depletion_capacitance(psi_label)) / q)

# Lateral spread of flat-band voltage: parallel patches.
spread = 0.1
points, gauss = np.polynomial.hermite_e.hermegauss(7)
gauss = gauss / gauss.sum()
qs_curve = CubicSpline(v[::-1], c_qs[::-1])
hf_curve = CubicSpline(v[::-1], c_hf[::-1])
D_patch = reconstruct(
    sum(g * qs_curve(v - spread * p) for g, p in zip(gauss, points)),
    sum(g * hf_curve(v - spread * p) for g, p in zip(gauss, points)), cox)["D"]
D_doping = reconstruct(c_qs, c_hf, cox, n_scale=1.01)["D"]

# Accumulation capacitance: Fermi statistics and confinement estimate.
electron_charge = abs(semiconductor_charge(psi_all[0]))


def fermi(order, eta):
    norm = {0.5: 2 / np.sqrt(np.pi), 1.5: 4 / (3 * np.sqrt(np.pi))}[order]
    return norm * quad(lambda e: e**order * expit(eta - e), 0, 80, limit=200)[0]


eta_bulk = np.log(doping / n_c)


def fermi_charge(psi):
    u = psi / vt
    area = n_c * (fermi(1.5, eta_bulk + u) - fermi(1.5, eta_bulk)) - doping * u
    return np.sqrt(2 * eps_s * q * vt * area)


psi_fermi = brentq(lambda p: fermi_charge(p) - electron_charge, 0.05, 0.8)
c_fermi = eps_s * q * (n_c * fermi(0.5, eta_bulk + psi_fermi / vt)
                       - doping) / electron_charge
short_fermi = 1 - 1 / (1 + cox / c_fermi)
mean_field = electron_charge / (2 * eps_s) * 100
length = (const.hbar**2 / (2 * 0.33 * const.m_e * q * mean_field))**(1 / 3)
zero = ai_zeros(1)[0][0]
norm = quad(lambda z: airy(z + zero)[0]**2, 0, 15)[0]
centroid = length * quad(lambda z: z * airy(z + zero)[0]**2, 0, 15)[0] / norm
short_quantum = cox * centroid * 100 / eps_s

# Fowler-Nordheim leakage against the displacement current of the sweep.
barrier, m_ox = 2.7 * q, 0.42 * const.m_e


def log_tunnel(field):
    pre = q**3 * field**2 * const.m_e / (8 * np.pi * const.h * barrier * m_ox)
    exponent = 4 * np.sqrt(2 * m_ox) * barrier**1.5 / (3 * q * const.hbar * field)
    return np.log10(pre * 1e-4) - exponent / np.log(10)


displacement = cox * rate
field_start = (v_all[0] - psi_all[0]) / (t_ox / 100)
field_limit = brentq(lambda f: log_tunnel(f) - np.log10(0.01 * displacement),
                     2e8, 2e9)
assert field_start < field_limit

print(f"oxide {t_ox*1e7:.0f} nm, Cox = {cox*1e9:.2f} nF/cm2")
print(f"T = {temperature:.0f} K, kT/q = {vt*1e3:.2f} mV")
print(f"relative permittivities: SiC {eps_s/eps0:.1f}, oxide {eps_ox/eps0:.1f}")
print(f"doping {doping:.1e} cm^-3, Nc {n_c:.1e} cm^-3")
print(f"bulk Ec-EF = {vt*np.log(n_c/doping):.4f} eV")
print(f"capture: {sigma_capture:.0e} cm2, velocity {v_thermal:.0e} cm/s")
print(f"trap tail {tail_density:.0e} /cm2/eV, E0 {tail_energy:.2f} eV")
print(f"trap floor {floor_density:.0e} /cm2/eV, thermal factor {smear:.4f}")
print(f"sweep {v_all[0]:.0f} to {v_all[-1]:.0f} V at {rate} V/s; HF {frequency:.0e} Hz")
print(f"sampling step {v[0]-v[1]:.2f} V; fit {v[window][-1]:.2f} to {v[window][0]:.2f} V")
print(f"Poisson intercept = {intercept_u:.4f} kT/q")
print(f"fitted N = {base['n']:.4e} cm^-3, A = {base['A']:.4f} V at {v[0]:.2f} V")
print(f"largest psi error = {psi_error*1e3:.3f} mV")
print(f"flat-band gate voltage = {v_flat:.3f} V")
print("Trap densities in 1e11 /cm2/eV: model, thermal mean, C-psi_s, high-low")
for i, d in enumerate(grid):
    print(f" depth {d:.1f} eV: {trap_density(d)/1e11:.3f}, {D_true[i]/1e11:.3f}, "
          f"{base['D'][i]/1e11:.3f}, {D_high_low[i]/1e11:.3f}")
print("C_S, C_D (nF/cm2); C_S' (nF/cm2/V); L (V)")
for i, d in enumerate(grid):
    print(f" depth {d:.1f} eV: {cs_grid[i]*1e9:.2f}, "
          f"{(cs_grid[i]-q*base['D'][i])*1e9:.2f}; {cs_prime[i]*1e9:.1f}; "
          f"{lever_grid[i]:.4f}")
print(f"standard errors: Cox {sd_cox*100:.1f} %, A {sd_A*1e3:.0f} mV")
print("D errors in 1e11 /cm2/eV: +1 sd Cox, +1 sd A, total, random draws")
for i, d in enumerate(grid):
    print(f" depth {d:.1f} eV: {sens_cox[i]*sd_cox/1e11:+.4f}, "
          f"{sens_A[i]*sd_A/1e11:+.4f}, {sd_linear[i]/1e11:.4f}, "
          f"{sd_random[i]/1e11:.4f}")
print(f"+1 % Cox, flat-band psi shift: refitted A {shift_refit*1e3:.2f} mV")
print(f"+1 % Cox, flat-band psi shift: held A {shift_held*1e3:.2f} mV")
print(f"+1 % Cox, fitted doping change = {n_change*100:.4f} %")
print(f"traps emptied after flat band = {released:.3e} cm^-2")
print(f"L at flat band = {lever_flat:.4f} V, from traps {q*released/cox:.4f} V")
print(f"HF noise {noise*100:.1f} %: sd of A {sd_A_formula*1e3:.2f} mV (formula)")
print(f"same by draws: A {sd_A_random*1e3:.2f} mV, N {sd_n_random*100:.3f} %")
print(f"anchor at psi=0: D(0.2, 0.3 eV) = {D_wrong[0]:.3e}, {D_wrong[1]:.3e} /cm2/eV")
print(f"N +1 %: D(0.2 eV) changes {D_doping[0]-base['D'][0]:+.2e} /cm2/eV")
print(f"donors {site_energy[0]:.2f}, {site_energy[1]:.2f} eV: n/N = {n_bulk/doping:.4f}")
print(f"incomplete ionisation anchor = {anchor*1e3:.2f} mV")
print(f"its false D(0.2, 0.3 eV) = {false_D[0]:+.2e}, {false_D[1]:+.2e} /cm2/eV")
print(f"flat-band spread {spread:.1f} V: D(0.2 eV) changes "
      f"{(D_patch[0]/base['D'][0]-1)*100:+.2f} %")
print(f"same spread: D(0.6 eV) changes {(D_patch[4]/base['D'][4]-1)*100:+.2f} %")
print(f"C below Cox at {v[0]:.2f} V: simulated {(1-c_qs[0]/cox)*100:.2f} %")
print(f"C below Cox at {v_all[0]:.2f} V: Fermi statistics {short_fermi*100:.2f} %")
print(f"confinement: centroid {centroid*1e9:.2f} nm, Cox shortfall {short_quantum*100:.2f} %")
print(f"start oxide field {field_start/1e8:.2f} MV/cm, log10(J_FN/(A/cm2)) "
      f"{log_tunnel(field_start):.1f}")
print(f"displacement current {displacement:.2e} A/cm2; 1 % leak at "
      f"{field_limit/1e8:.2f} MV/cm")
print(f"emission in {elapsed:.1f} s reaches {empty_depth:.3f} eV (simulated {half_depth:.3f} eV)")
print(f"same time at {hot:.0f} K reaches {empty_hot:.3f} eV")
print("done: every assertion held")
```

Running it gives:

```
oxide 50 nm, Cox = 69.06 nF/cm2
T = 300 K, kT/q = 25.85 mV
relative permittivities: SiC 9.7, oxide 3.9
doping 1.0e+16 cm^-3, Nc 1.7e+19 cm^-3
bulk Ec-EF = 0.1923 eV
capture: 1e-15 cm2, velocity 2e+07 cm/s
trap tail 1e+13 /cm2/eV, E0 0.10 eV
trap floor 1e+11 /cm2/eV, thermal factor 1.1190
sweep 8 to -6 V at 0.1 V/s; HF 1e+06 Hz
sampling step 0.05 V; fit -5.95 to -3.05 V
Poisson intercept = -1.0000 kT/q
fitted N = 1.0000e+16 cm^-3, A = 0.1958 V at 7.95 V
largest psi error = 0.086 mV
flat-band gate voltage = 0.683 V
Trap densities in 1e11 /cm2/eV: model, thermal mean, C-psi_s, high-low
 depth 0.2 eV: 14.534, 16.085, 16.091, 0.003
 depth 0.3 eV: 5.979, 6.570, 6.576, 1.901
 depth 0.4 eV: 2.832, 3.050, 3.052, 2.925
 depth 0.5 eV: 1.674, 1.754, 1.754, 1.751
 depth 0.6 eV: 1.248, 1.277, 1.240, 1.240
C_S, C_D (nF/cm2); C_S' (nF/cm2/V); L (V)
 depth 0.2 eV: 467.23, 209.42; 4954.1; 0.4499
 depth 0.3 eV: 195.39, 90.04; 1376.4; 0.0117
 depth 0.4 eV: 110.39, 61.49; 497.0; -0.1994
 depth 0.5 eV: 77.51, 49.41; 209.2; -0.3320
 depth 0.6 eV: 62.32, 42.45; 120.8; -0.4322
standard errors: Cox 0.5 %, A 5 mV
D errors in 1e11 /cm2/eV: +1 sd Cox, +1 sd A, total, random draws
 depth 0.2 eV: -1.6820, -1.5461, 2.2846, 2.3900
 depth 0.3 eV: -0.1775, -0.4295, 0.4648, 0.4777
 depth 0.4 eV: -0.0241, -0.1551, 0.1570, 0.1598
 depth 0.5 eV: -0.0055, -0.0653, 0.0655, 0.0664
 depth 0.6 eV: -0.0013, -0.0377, 0.0377, 0.0382
+1 % Cox, flat-band psi shift: refitted A 5.05 mV
+1 % Cox, flat-band psi shift: held A -70.01 mV
+1 % Cox, fitted doping change = 0.0021 %
traps emptied after flat band = 2.232e+11 cm^-2
L at flat band = 0.5043 V, from traps 0.5178 V
HF noise 0.1 %: sd of A 4.70 mV (formula)
same by draws: A 4.51 mV, N 0.146 %
anchor at psi=0: D(0.2, 0.3 eV) = 9.403e+11, 4.643e+11 /cm2/eV
N +1 %: D(0.2 eV) changes -1.03e+10 /cm2/eV
donors 0.06, 0.12 eV: n/N = 0.9428
incomplete ionisation anchor = -25.93 mV
its false D(0.2, 0.3 eV) = -3.60e+09, -3.07e+07 /cm2/eV
flat-band spread 0.1 V: D(0.2 eV) changes -5.39 %
same spread: D(0.6 eV) changes -3.33 %
C below Cox at 7.95 V: simulated 0.88 %
C below Cox at 8.00 V: Fermi statistics 1.10 %
confinement: centroid 2.72 nm, Cox shortfall 2.18 %
start oxide field 1.56 MV/cm, log10(J_FN/(A/cm2)) -48.1
displacement current 6.91e-09 A/cm2; 1 % leak at 4.83 MV/cm
emission in 66.8 s reaches 0.805 eV (simulated 0.798 eV)
same time at 450 K reaches 1.238 eV
done: every assertion held
```
